# Magnetothermal oscillations of a free-electron metal at constant entropy

Take a free-electron metal with Fermi energy 2 eV at 1 K in a field of 15 T, isolate it thermally, and raise the field slowly. With the disorder and the lattice specified in section 6, its temperature oscillates with an amplitude of about 1.8 mK, and one full swing takes a field change of 13 mT, less than a thousandth of the field. Where do the period and the amplitude come from?

## 1. One harmonic of magnetization

Let $S$, $M$ and $C$ be entropy, magnetization and heat capacity per unit volume, with $C$ taken at constant $B$. Here $B$ is the induction inside the metal. Volume and electron number are fixed. The free energy $\mathcal F(T,B)$ obeys

$$d\mathcal F=-S\,dT-M\,dB .$$

Its two mixed second derivatives are equal, so $(\partial S/\partial B)_T=(\partial M/\partial T)_B$. In a reversible sweep without heat exchange,

$$0=dS=\frac{C}{T}dT+\left(\frac{\partial M}{\partial T}\right)_B dB
\quad\Rightarrow\quad
dT=-\frac{T}{C}\left(\frac{\partial M}{\partial T}\right)_B dB. \tag{1}$$

The derivative of $M$ is partial, at fixed $B$. It is not the change of $M$ along the sweep divided by the change of $T$.

As a first case, let $\tilde M=-M_1(T)\sin(2\pi F/B-\pi/4)$, where a tilde marks an oscillating part and $F\gg B$ is a constant. Since

$$\frac{d}{dB}\cos\left(\frac{2\pi F}{B}-\frac{\pi}{4}\right)=\frac{2\pi F}{B^2}\sin\left(\frac{2\pi F}{B}-\frac{\pi}{4}\right),$$

integrating (1) with the slowly varying factors held constant gives

$$\tilde T=\frac{T}{C}\frac{dM_1}{dT}\frac{B^2}{2\pi F}\cos\left(\frac{2\pi F}{B}-\frac{\pi}{4}\right).$$

The phase advances by $2\pi$ when $B$ changes by $\Delta B=B^2/F$. If $M_1$ does not depend on temperature, $\tilde T=0$ however large $M_1$ is. The thermometer responds to the temperature dependence of the magnetization.

There is an equivalent form. For $|\tilde T|\ll T$, constant entropy means $C\tilde T/T+\tilde S=0$, so

$$\tilde T=-\frac{T}{C}\tilde S. \tag{2}$$

The metal cools where the field raises the electronic entropy at given temperature. What remains is to find $\tilde M$ or $\tilde S$ for electrons.

## 2. One ladder of levels at zero temperature

Consider electrons of mass $m$ without spin and with fixed wave number $k$ along the field. Their energies are

$$E=\hbar\omega_c\left(n+\tfrac12\right)+\frac{\hbar^2k^2}{2m},\qquad \omega_c=\frac{eB}{m},$$

and each $n$ holds $eB/h=1/(2\pi l^2)$ states per area, with $l^2=\hbar/(eB)$. At fixed chemical potential $\mu$ the grand potential at $T=0$ is the sum of $E-\mu$ over filled states. With $\xi=(\mu-\hbar^2k^2/2m)/\hbar\omega_c$, we need

$$\Sigma(\xi)=\sum_{n+1/2<\xi}\left(n+\tfrac12-\xi\right).$$

A comb of delta functions at half-integers has the Fourier series $1+2\sum_{p\ge1}(-1)^p\cos2\pi px$. The sum therefore becomes $\int_0^\xi(x-\xi)dx=-\xi^2/2$ plus harmonics containing

$$\int_0^\xi (x-\xi)\cos2\pi px\,dx
=\left[\frac{(x-\xi)\sin2\pi px}{2\pi p}\right]_0^\xi-\int_0^\xi\frac{\sin2\pi px}{2\pi p}dx
=\frac{\cos2\pi p\xi-1}{4\pi^2p^2}.$$

The bracket vanishes at both ends. Using $\sum_p(-1)^p/p^2=-\pi^2/12$ for the constant part,

$$\Sigma(\xi)=-\frac{\xi^2}{2}+\frac1{24}+\sum_{p\ge1}\frac{(-1)^p}{2\pi^2p^2}\cos2\pi p\xi .$$

Test this at $\xi=1$, where one level at $\tfrac12$ is filled and $\Sigma=-\tfrac12$. The cosine sum is $-1/24$, it cancels the constant, and $-\tfrac12$ remains. At $\xi=\tfrac12$ the cosine sum is $+1/12$, and $-\tfrac18+\tfrac1{24}+\tfrac1{12}=0$, as it must be.

## 3. Motion along the field, and spin

Now integrate over $k$ with weight $dk/2\pi$. Since $\hbar/(m\omega_c)=l^2$, the phase is

$$2\pi p\xi=\frac{2\pi p\mu}{\hbar\omega_c}-\pi p\,l^2k^2 .$$

The integral comes mainly from $|k|\lesssim1/(l\sqrt p)$, far inside the Fermi sphere when $\mu\gg\hbar\omega_c$. We may then extend it to infinity. The true ends lie at $\xi=0$, where the phase does not depend on $B$, so they add to the smooth part. With

$$\int_{-\infty}^{\infty}e^{-i\pi pl^2k^2}dk=\frac{e^{-i\pi/4}}{l\sqrt p},$$

each spin contributes

$$\tilde\Omega=\frac{1}{2\pi l^2}\,\hbar\omega_c\sum_p\frac{(-1)^p}{2\pi^2p^2}\,\frac{1}{2\pi l\sqrt p}\cos\left(\frac{2\pi p\mu}{\hbar\omega_c}-\frac\pi4\right).$$

The constants combine to $\hbar\omega_c/(8\pi^4l^3)$. To leading order $\mu=E_F$, so $\mu/\hbar\omega_c=F/B$ with $F=mE_F/(\hbar e)$.

Let the two spin ladders be separated by $s\hbar\omega_c$, with $s=gm/(2m_e)$. They see $\mu\pm s\hbar\omega_c/2$, which shifts the phases by $\pm\pi ps$. The sum of the two cosines is $2\cos(\pi ps)$ times the unshifted one:

$$\tilde\Omega=A\sum_p\frac{(-1)^p\cos(\pi ps)}{p^{5/2}}\cos\left(\frac{2\pi pF}{B}-\frac\pi4\right),\qquad A=\frac{\hbar\omega_c}{4\pi^4l^3}. \tag{3}$$

For $m=m_e$ and $g=2$ we have $s=1$ and the sign factors cancel: the upper spin state of one level coincides with the lower spin state of the next. For $s=\tfrac12$ the fundamental vanishes, because the two ladders oscillate in opposite phase.

The sample has fixed electron number $N$, while (3) has fixed $\mu$. But $\mathcal F(N)=\Omega(\mu)+\mu N$ is stationary in $\mu$, so a small $\tilde\Omega$ changes $\mathcal F$ by $\tilde\Omega$ at the unshifted $\mu$, to first order. The size of the correction is taken up in section 7.

## 4. Temperature and disorder

Let $\Omega_0(\varepsilon)$ be the zero-temperature grand potential at chemical potential $\varepsilon$, and $D$ the density of states per volume. Then $\Omega_0''=-D$. Two integrations by parts give

$$\Omega(\mu,T)=-kT\int D\ln\left(1+e^{-(\varepsilon-\mu)/kT}\right)d\varepsilon=\int\Omega_0'f\,d\varepsilon=\int\Omega_0\left(-\frac{\partial f}{\partial\varepsilon}\right)d\varepsilon ,$$

where $f$ is the Fermi function. Temperature thus averages (3) over $\mu$ with weight $-\partial f/\partial\varepsilon$. With $x=(\varepsilon-\mu)/kT$ and $q=2\pi pkT/\hbar\omega_c$, each cosine is multiplied by

$$J=\int_{-\infty}^{\infty}\frac{e^x}{(1+e^x)^2}e^{iqx}dx .$$

The weight repeats under $x\to x+2\pi i$. A rectangle of that height gives $(1-e^{-2\pi q})J$ and encloses a double pole at $x=i\pi$. Near it the weight is $-1/(x-i\pi)^2$ plus regular terms, so the residue is $-iqe^{-\pi q}$ and

$$J=\frac{2\pi q\,e^{-\pi q}}{1-e^{-2\pi q}}=\frac{\pi q}{\sinh\pi q}=R(X_p),\quad R(X)=\frac{X}{\sinh X},\quad X_p=\frac{2\pi^2pkT}{\hbar\omega_c}.$$

Expanding for small $q$, $J\approx1-\pi^2q^2/6$, shows that the weight has variance $\pi^2/3$ in $x$. This gives the smooth heat capacity too: $\Omega\approx\Omega_0-\tfrac{\pi^2}{6}k^2T^2D(\mu)$, hence $S=C_e=\tfrac{\pi^2}{3}k^2TD(E_F)$.

We model disorder by a Lorentzian spread of the levels with half width $\pi kT_D$, independent of energy and temperature; $T_D$ is the Dingle temperature. The Fourier transform of a Lorentzian is an exponential, so harmonic $p$ gains the factor $D_p=\exp(-2\pi^2pkT_D/\hbar\omega_c)$. With the shorthand $w_p=(-1)^p\cos(\pi ps)D_p$,

$$\tilde\Omega=A\sum_p w_p\,p^{-5/2}R(X_p)\cos\left(\frac{2\pi pF}{B}-\frac\pi4\right).$$

## 5. The temperature oscillation

In $\tilde M=-\partial\tilde\Omega/\partial B$ the largest term comes from the rapid phase:

$$\tilde M=-\frac{2\pi FA}{B^2}\sum_p w_p\,p^{-3/2}R(X_p)\sin\left(\frac{2\pi pF}{B}-\frac\pi4\right). \tag{4}$$

This is the Lifshitz-Kosevich magnetization. Derivatives of the slow factors are smaller by order $B/F$. Magnetization computed from explicit level sums, at $kT=0.1\hbar\omega_c$ and $s=1$, confirms this: the largest error of $\partial\tilde M/\partial T$, relative to its maximum, is 1.0% for $F/B$ near 30 and 0.5% near 60.

For the temperature derivative, use $X_p\propto T$:

$$T\frac{\partial R}{\partial T}=X\frac{dR}{dX}=\frac{X}{\sinh X}-\frac{X^2\cosh X}{\sinh^2X}=-R\,(X\coth X-1).$$

Insert this in (1). The two minus signs of (1) and (4) cancel, and the one from $R$ remains:

$$\frac{dT}{dB}=-\frac{A}{C}\frac{2\pi F}{B^2}\sum_p w_p\,p^{-3/2}R(X_p)(X_p\coth X_p-1)\sin\left(\frac{2\pi pF}{B}-\frac\pi4\right).$$

Integrating the sine over $B$ gives the cosine times $B^2/(2\pi pF)$, as in section 1. The large factor $F/B^2$ drops out:

$$\boxed{\tilde T=-\frac{A}{C}\sum_p\frac{w_p}{p^{5/2}}R(X_p)(X_p\coth X_p-1)\cos\left(\frac{2\pi pF}{B}-\frac\pi4\right)} \tag{5}$$

Equation (2) with $\tilde S=-\partial\tilde\Omega/\partial T$ gives the same expression.

Check the limit $X_p\to0$. Then $X\coth X-1\to X^2/3$, and harmonic $p$ of $\tilde S$ has amplitude $Aw_pp^{-5/2}X_p^2/(3T)$. The density of states oscillates as $\tilde D=-\partial^2\tilde\Omega/\partial\mu^2$, with amplitude $Aw_pp^{-5/2}(2\pi p/\hbar\omega_c)^2$. Multiplying by $\pi^2k^2T/3$ gives the same entropy. In this limit, therefore, $\tilde S=\tfrac{\pi^2}{3}k^2T\tilde D$: the metal is coldest when a Landau level bottom lies just below the Fermi energy and the density of states is high.

A second check avoids the series. Explicit level sums for the electronic entropy, plus a lattice entropy whose heat capacity is 20 times the electronic one, were solved for the temperature at constant total entropy. With fixed $\mu$, $F/B$ between 30 and 31 and $kT\approx0.1\hbar\omega_c$, the result differs from (5) by at most 0.5% of the largest $|\tilde T|$.

## 6. Electrons alone, then with the lattice

Suppose first that the electrons carry all the heat capacity, $s=1$ and $T_D=0$. From $n=k_F^3/(3\pi^2)\propto E_F^{3/2}$ we have $D(E_F)=3n/(2E_F)$, so

$$C_e=\frac{\pi^2nk^2T}{2E_F}=\frac{k_F^3k^2T}{6E_F}.$$

Write $R(X)(X\coth X-1)=Xh(X)$ with $h=(X\coth X-1)/\sinh X$ and $X=X_1$. The fundamental of (5) has amplitude $T_1$ with

$$kT_1=k\,\frac{\hbar\omega_c}{4\pi^4l^3}\,\frac{2\pi^2kT}{\hbar\omega_c}\,h\,\frac{6E_F}{k_F^3k^2T}=\frac{3}{\pi^2}\frac{E_F}{(k_Fl)^3}h .$$

Since $(k_Fl)^2=2E_F/\hbar\omega_c$,

$$kT_1=\frac{3}{2\sqrt2\,\pi^2}\,\hbar\omega_c\sqrt{\frac{\hbar\omega_c}{E_F}}\;h(X). \tag{6}$$

Level sums with $F/B$ between 30 and 31 agree with (6) to better than 0.01% at $X=0.8$, 1.6 and 3.0.

For small $X$, $h\to X/3$: entropy oscillation and heat capacity are both proportional to $T$, so $\tilde T/T$ tends to a constant and $\tilde T$ vanishes with $T$. For large $X$, $h\to2(X-1)e^{-X}$: thermal smearing removes the oscillation. In between, note that $h=-dR/dX$. The response is greatest where the thermal factor $R$ falls most steeply, at $X=1.606$, with $h=0.310$.

Now the numbers at 15 T and 1 K. We have $\hbar\omega_c=1.7365$ meV, $F=17276$ T and $\Delta B=(15\ \mathrm T)^2/17276\ \mathrm T=13.02$ mT. Further, $X=0.9795$ and $h=0.2632$, so

$$kT_1=0.1075\times1.7365\ \mathrm{meV}\times\sqrt{\frac{1.7365\times10^{-3}}{2}}\times0.2632=1.45\ \mu\mathrm{eV},$$

or 16.8 mK. This is nine times the value at the start. Two things are missing.

The first is disorder. For $T_D=1.5$ K, $D_1=0.2301$, which leaves 3.86 mK. The second is the lattice, which shares the temperature of the electrons and must be heated with them. In the Debye model with one atom per electron and Debye temperature $\theta$, the energy density for $T\ll\theta$ is

$$U=9nkT\left(\frac T\theta\right)^3\int_0^\infty\frac{x^3dx}{e^x-1}=\frac{3\pi^4}{5}nk\frac{T^4}{\theta^3},\qquad C_L=\frac{12\pi^4}{5}nk\left(\frac T\theta\right)^3,$$

because the integral is $\pi^4/15$. With $\theta=100$ K, $C_L=41.46$ and $C_e=37.71$ J/(m³ K), a total of 79.17. The fundamental of (5), with $A=2.4565$ J/m³, then has the amplitude

$$T_1=\frac{2.4565\times0.2301\times0.8563\times0.3011}{79.17}\ \mathrm K=1.84\ \mathrm{mK},$$

where the last two factors above the line are $R$ and $X\coth X-1$. The magnetization gives the same result: $\partial\tilde M/\partial T$ has amplitude 70.3 A/(m K), so $dT/dB$ has amplitude 0.888 K/T, and $0.888\times13.02\ \mathrm{mT}/2\pi=1.84$ mK. Integrating (1) numerically with (4) over three periods reproduces (5) within 0.06% of this amplitude.

The lattice also changes the temperature dependence. At fixed $B=15$ T and $T_D=1.5$ K, the amplitudes of the fundamental are:

| $T$ (K) | electrons only (mK) | with lattice (mK) |
|---|---|---|
| 0.25 | 1.18 | 1.11 |
| 0.5 | 2.27 | 1.78 |
| 1 | 3.86 | 1.84 |
| 2 | 4.39 | 0.81 |
| 4 | 1.71 | 0.09 |

The columns differ by the factor $C_e/(C_e+C_L)=1/(1+1.10\,T^2)$, with $T$ in kelvin. It tends to one on cooling and falls as $T^{-2}$ on warming. The best temperature moves from 1.64 K down to 0.75 K, where the amplitude is 1.96 mK.

## 7. What the model leaves out

**Magnetic interaction.** The electrons respond to $B$, while the experimenter sets the external field. For a long needle along the field, $B=B_e+\mu_0\tilde M(B)$, neglecting the smooth magnetization. Then $dB_e/dB=1-\mu_0\,d\tilde M/dB$, and $B$ is a single-valued function of $B_e$ as long as $\mu_0\,d\tilde M/dB<1$. Here the largest magnitude of $\mu_0\,d\tilde M/dB$ is 0.154. Solving for $B$ self-consistently lowers the fundamental of $\tilde T$ by 2% and raises the ratio of second to first harmonic from 0.092 to 0.149. The wave shape is thus affected more than the amplitude.

A cleaner crystal is less forgiving. The fundamental alone contributes $\mu_0M_1\,2\pi/\Delta B=0.142$, with $M_1=233.5$ A/m. Without disorder this would be $0.142/0.2301=0.62$, and the higher harmonics are then no longer small. Differentiating the rapid phase in (4) with $D_p=1$ and $s=1$ gives

$$\mu_0\frac{d\tilde M}{dB}=\frac{0.62}{R(X_1)}\sum_p\frac{R(X_p)}{\sqrt p}\cos\left(\frac{2\pi pF}{B}-\frac\pi4\right).$$

The sum reaches 1.43, when $2\pi F/B$ exceeds a multiple of $2\pi$ by about 0.33, so the largest value at fixed $\mu$ is about 1.03. At fixed electron number the chemical potential oscillates too, as derived below, and this divides the slope by $1+\dfrac{B^2}{E_F^2D(E_F)}\dfrac{d\tilde M}{dB}\approx1.03$. The result is one, within the accuracy of this estimate. The clean crystal at 1 K thus sits at the threshold beyond which $B$ is no longer a single-valued function of $B_e$ and the internal field jumps once per period; slightly lower temperatures put it beyond. The clean amplitude with lattice, 8.0 mK at 1 K, is therefore only the value of (5) at a prescribed internal $B$. A sweep of the external field would trace a strongly distorted curve.

**Fixed electron number.** The chemical potential must oscillate so that $D(E_F)\tilde\mu+\tilde N=0$, where $\tilde N=-\partial\tilde\Omega/\partial\mu$ is the oscillation at fixed $\mu$. The rapid phase depends on $\mu/B$, so $B\,\partial\tilde\Omega/\partial B=-\mu\,\partial\tilde\Omega/\partial\mu$ to leading order. Hence $\tilde N=-B\tilde M/E_F$ and

$$\tilde\mu=\frac{B\tilde M}{E_FD(E_F)} .$$

Its amplitude is 1.1 µeV, which shifts the phase of the fundamental by $2\pi\tilde\mu/\hbar\omega_c=0.004$ rad. The use of (3) at fixed $\mu$ is well justified for the disordered sample.

**Oscillating heat capacity.** Equation (5) uses the smooth $C$. The oscillating part is 0.1% of the total.

**Heating by the sweep.** Equation (1) needs a reversible change. In a cylinder of radius $r$ and conductivity $\sigma$, with the field along its axis and fully penetrating, the induced electric field at distance $\rho$ from the axis is $\rho\dot B/2$. The mean of $\rho^2$ over the cross section is $r^2/2$, so the mean heating per volume is

$$\left\langle\sigma\left(\frac{\rho\dot B}{2}\right)^2\right\rangle=\frac{\sigma r^2\dot B^2}{8}.$$

For $r=0.5$ mm, $\sigma=10^9$ S/m and $\dot B=10$ mT/s, one period lasts 1.3 s and the metal warms by 0.05 mK. That is 3% of the amplitude, a steady drift under the oscillation. Heating per period is proportional to $\dot B$, so a slower sweep reduces it. The sweep cannot be made arbitrarily slow, however: heat exchange with the surroundings must remain small during one period.

**Comparison with real metals.** The parameters are round values closest to those of potassium, whose Fermi surface is nearly spherical. Rubidium and caesium have much lower Debye temperatures, about 56 K and 38 K. With these values and all else unchanged, the lattice heat capacity is 6 and 18 times larger, and the amplitude at 1 K falls to about 0.5 and 0.2 mK. The Dingle temperature of 1.5 K is high for a good crystal, and was chosen with the magnetic interaction in view. The conductivity is a rough value without magnetoresistance.

Nuclear spins are left out as well. In a field of 15 T their heat capacity grows as $T^{-2}$ on cooling. For potassium it is below 1% of the total at 1 K, but at 0.25 K it is comparable to that of electrons and lattice together; for rubidium and caesium it is much larger. Where the nuclei follow the electron temperature during the sweep, the low-temperature amplitudes in the table are too high.

The bare electron mass is a further assumption that matters: interactions in real metals raise it, by tens of percent in some cases. With a mass of $1.2m_e$, and with the Fermi sphere, $g=2$, $T_D$, $T$ and $B$ held fixed, the amplitude falls to 0.60 of its value, or 1.1 mK. The spin factor contributes $|\cos1.2\pi|=0.81$ to that ratio; the rest comes from $A$, $C_e$, $D_1$ and the thermal factor. Interactions can also change $g$, so an amplitude predicted for a particular metal needs its measured mass and spin splitting. The period is safer: $F=\hbar k_F^2/(2e)$ is set by the size of the Fermi sphere and does not contain the mass.

The numerical output below lists the values used here.

## Table of computed values

```
TESTS (largest deviation relative to amplitude)
entropy series, s=1.0 and 1.2: 4.6e-04, 9.1e-04
Maxwell relation: 1.1e-04
leading dM/dT at F/B near 30, 60: 0.0099, 0.0050
disorder factor: 1.2e-03
closed form, X=0.8,1.6,3.0: 3.4e-05, 4.1e-05, 5.9e-05
adiabat by root finding: 4.7e-03
chemical potential oscillation: 2.4e-02
integrated adiabatic equation: 5.6e-04
EXAMPLE INPUTS
E_F = 2.0 eV, B = 15.0 T, T = 1.0 K
Dingle temp = 1.5 K, Debye temp = 100.0 K
INTERMEDIATE VALUES
electron density = 1.2845e+28 m^-3
frequency F = 17276.0 T, F/B = 1151.7
field period = 13.024 mT
cyclotron energy = 1.7365 meV
magnetic length = 6.624 nm
X = 0.9795, R(X) = 0.8563, D_1 = 0.2301
X coth X - 1 = 0.3011, h(X) = 0.2632
A = 2.4565 J/m^3
C electrons = 37.71 J/(m^3 K)
C lattice = 41.46 J/(m^3 K)
C total = 79.17 J/(m^3 K)
M amplitude = 233.50 A/m
dM/dT amplitude = 70.30 A/(m K)
S amplitude = 0.1457 J/(m^3 K)
dT/dB amplitude = 0.8880 K/T
RESULTS
T amplitude, fundamental = 1.8407 mK
second harmonic / fundamental = 0.0923
clean, electrons only: 16.796 mK
clean, with lattice: 8.000 mK
maximum of h: X = 1.6061, h = 0.3098
best T, electrons only = 1.640 K
best T, with lattice = 0.747 K, amp = 1.9640 mK
T = 0.25 K: amp = 1.1059 mK, electrons only 1.1819 mK
T = 0.50 K: amp = 1.7788 mK, electrons only 2.2677 mK
T = 1.00 K: amp = 1.8407 mK, electrons only 3.8645 mK
T = 2.00 K: amp = 0.8127 mK, electrons only 4.3868 mK
T = 4.00 K: amp = 0.0917 mK, electrons only 1.7058 mK
NEGLECTED EFFECTS
magnetic interaction mu0*max|dM/dB| = 0.1540
fundamental with interaction / without = 0.9805
2nd/1st harmonic with interaction = 0.1494
chem. potential amp = 1.135 ueV, phase 0.00411 rad
oscillating C / total C = 0.00112
amplitude ratio for mass 1.2 m_e, g=2: 0.6038
eddy: radius 0.5 mm, 1e+09 S/m, 10 mT/s
time per period = 1.302 s, eddy rise = 0.0514 mK
```
